# Hafnium dioxide film density from the Cu K-alpha critical angle

**Question**

I have an X-ray reflectivity curve of a hafnium dioxide film on silicon, taken with Cu K-alpha radiation ($\lambda=0.1542$ nm). The critical angle, measured from the surface, is $\theta_c=0.390^\circ$. I want the mass density.

My plan was to count electrons: 72 for hafnium and 8 for each oxygen, so 88 per formula unit. A colleague says that 72 is wrong for hafnium at this wavelength, that I should use a "dispersion-corrected" scattering factor of about 66, and that my density will come out too low. I don't see why an atom with 72 electrons should scatter like one with 66, or why *fewer* effective electrons should give a *denser* film. How does the conversion work, and is the sign of the error general?

**Answer**

Your colleague is right at this wavelength, but the sign is not general: it follows the sign of the dispersion correction, which depends on the element and on the photon energy. The critical angle measures how strongly a unit volume refracts. If each formula unit refracts less than you assumed, more units are needed to produce the same angle. The steps below turn this into numbers.

**1. What one electron contributes**

Let an electron of charge $-e$ and mass $m$, bound with resonance frequency $\omega_s$, be driven by a field $E$ oscillating at $\omega$. Away from resonance, damping can be dropped:

$$m\ddot x+m\omega_s^2x=-eE .$$

In steady state $\ddot x=-\omega^2x$, so

$$x=-\frac{eE}{m(\omega_s^2-\omega^2)},\qquad x_{\rm free}=\frac{eE}{m\omega^2},$$

where the second expression is the first at $\omega_s=0$. The response relative to a free electron is

$$\frac{x}{x_{\rm free}}=\frac{\omega^2}{\omega^2-\omega_s^2}. \tag{1}$$

Above its resonance the electron moves in the same phase as a free one. Below its resonance the ratio is negative: the electron works against the free ones. For $\omega/\omega_s=0.8375$, which is the Cu K-alpha energy divided by a rough hafnium L3 edge energy, (1) gives $-2.350$. Integrating the equation of motion in time with a weak damping term $0.02\,\omega_s\dot x$ gives $-2.343$; the damping accounts for the small difference.

An atom has many transitions, with oscillator strengths $g_s$ that sum to $Z$ in this nonrelativistic picture. Its real forward scattering factor, in units of one free electron, is

$$f_1=\sum_s g_s\frac{\omega^2}{\omega^2-\omega_s^2}=Z+f',\qquad f'=\sum_s g_s\frac{\omega_s^2}{\omega^2-\omega_s^2}. \tag{2}$$

The second formula follows by subtracting $Z=\sum_s g_s$ term by term. The atom still has 72 electrons; $f_1$ counts their net response, not their number.

**2. From scattering factor to refractive index**

Let $N$ be the number of HfO$_2$ units per volume, and let

$$F=f_1(\mathrm{Hf})+2f_1(\mathrm{O})$$

be the scattering factor of one unit. A free electron has dipole moment $-ex_{\rm free}=-e^2E/(m\omega^2)$, so the polarization is $P=-NFe^2E/(m\omega^2)$. Leaving absorption aside for now,

$$n^2=1+\frac{P}{\varepsilon_0E}=1-\frac{NFe^2}{\varepsilon_0m\omega^2}.$$

The classical electron radius is $r_e=e^2/(4\pi\varepsilon_0mc^2)$, hence $e^2/(\varepsilon_0m)=4\pi r_ec^2$. With $\omega=2\pi c/\lambda$,

$$n^2=1-\frac{4\pi r_ec^2\lambda^2NF}{4\pi^2c^2}=1-\frac{r_e\lambda^2NF}{\pi}.$$

Write $n=1-\delta$. Since $\delta\ll1$, $n^2\simeq1-2\delta$, and

$$\delta=\frac{r_e\lambda^2NF}{2\pi}. \tag{3}$$

**3. From index to density**

For grazing angles, Snell's law reads $\cos\theta=n\cos\theta'$, with $\theta'$ the angle inside the film. Total reflection ends where $\theta'=0$, so $\cos\theta_c=1-\delta$. Expanding the cosine, $1-\theta_c^2/2\simeq1-\delta$, or

$$\theta_c^2=2\delta ,$$

with $\theta_c$ in radians. Inserting (3) and solving for the product $NF$,

$$NF=\frac{\pi\theta_c^2}{r_e\lambda^2}. \tag{4}$$

This is what the angle measures: an *effective* electron density. No knowledge of the composition has been used to obtain it.

The mass density is $\rho=NM/N_A$, with $M$ the molar mass of HfO$_2$ and $N_A$ Avogadro's constant. Therefore

$$\boxed{\rho=\frac{\pi\theta_c^2M}{r_e\lambda^2N_AF}} \tag{5}$$

The scattering factor stands in the denominator, which is why a smaller $F$ means a denser film.

**4. The error made by using 72**

Keep $\theta_c$, $\lambda$, the composition and the oxygen factors fixed. Replacing $f_1(\mathrm{Hf})=72+f'$ by 72 changes $F$ into $F-f'$, where $f'$ now belongs to hafnium. From (5),

$$\frac{\rho_Z}{\rho}=\frac{F}{F-f'},\qquad \frac{\rho-\rho_Z}{\rho}=\frac{-f'}{F-f'}. \tag{6}$$

With $F$ and $F-f'$ both positive, as here, the density is underestimated if and only if $f'<0$. If $f'$ were positive, the same replacement would overestimate it.

**5. Your numbers**

I take $f'=-6$ for hafnium as a rough value and $f_1(\mathrm{O})=8$. Then

$$F=66+2\times8=82,\qquad F-f'=72+2\times8=88 .$$

The angle is $\theta_c=6.8068\times10^{-3}$ rad, so $\delta=\theta_c^2/2=2.317\times10^{-5}$. With $r_e=2.818\times10^{-6}$ nm, (4) gives

$$NF=\frac{\pi(6.8068\times10^{-3})^2}{(2.818\times10^{-6}\ \mathrm{nm})(0.1542\ \mathrm{nm})^2}=2172\ \mathrm{nm^{-3}} .$$

Dividing by 82 gives $N=26.49$ formula units per nm$^3$, or $2.649\times10^{22}$ per cm$^3$. With $M=210.49$ g/mol,

$$\rho=\frac{(2.649\times10^{22}\ \mathrm{cm^{-3}})(210.49\ \mathrm{g/mol})}{6.022\times10^{23}\ \mathrm{mol^{-1}}}=9.26\ \mathrm{g/cm^3}=9260\ \mathrm{kg/m^3}.$$

Your electron count gives instead

$$\rho_Z=\frac{82}{88}\,\rho=8.63\ \mathrm{g/cm^3}=8628\ \mathrm{kg/m^3}.$$

It is too low by 0.63 g/cm$^3$, which is $6/88=6.8\%$ of the corrected density.

The conversion can be tested in the forward direction. Take a lossless film of density 9.0000 g/cm$^3$ with $F=82$, compute $n^2$ from $e$, $m$ and $\varepsilon_0$, and locate the end of total reflection numerically from the Fresnel reflectivity. Equation (5) then returns 9.0001 g/cm$^3$ with $F=82$, but 8.3865 g/cm$^3$ with 88. The tiny excess in the first number comes from the small-angle expansion: the lossless edge obeys $\sin^2\theta_c=1-n^2$, and $\sin^2\theta_c\simeq\theta_c^2(1-\theta_c^2/3)$.

**6. Why $f'$ is negative here**

The photon energy is 8.040 keV. The hafnium L edges lie somewhat higher, at roughly 9.6, 10.7 and 11.3 keV. By (2), transitions above the photon energy contribute negatively, most strongly when they are close.

Absorption by a shell is spread over a continuum above its edge, so a single resonance is too crude for an estimate. Let the oscillator strength per frequency fall as a power $p$ above the edge,

$$\frac{dg}{d\omega'}=g_s(p-1)\frac{\omega_s^{p-1}}{\omega'^{\,p}},\qquad \omega'>\omega_s ,$$

which integrates to $g_s$. Put this into (2), with $u=\omega'/\omega_s$ and $x=\omega/\omega_s$:

$$f'_s=-g_s(p-1)\,\mathrm{P}\!\!\int_1^\infty\frac{u^{2-p}}{u^2-x^2}\,du . \tag{7}$$

The P denotes the principal value, needed when the photon energy lies above the edge. Below the edge, $x<1$, expand $1/(u^2-x^2)=\sum_{k\ge0}x^{2k}u^{-2k-2}$ and integrate each term:

$$f'_s=-g_s\sum_{k=0}^\infty\frac{p-1}{p-1+2k}\,x^{2k}. \tag{8}$$

Every term of the sum is positive, so a shell whose edge lies above the photon energy lowers $f_1$. For $x\to0$ the result is $-g_s$: very tightly bound electrons hardly respond and drop out of the count. For every $x$ between 0 and 1 the reduction exceeds $g_s$, and it grows with $x$, because the electrons oppose the others more and more strongly.

With $p=2.5$ and rough oscillator strengths, (7) gives at 8.040 keV:

| Shell | Edge (keV) | $g_s$ | $f'_s$ |
|---|---:|---:|---:|
| K | 65.4 | 1.0 | −1.01 |
| L1 | 11.3 | 1.0 | −1.33 |
| L2 | 10.7 | 1.2 | −1.67 |
| L3 | 9.6 | 2.4 | −3.84 |
| M, lumped | 2.0 | 14.0 | +1.46 |

The sum is $-6.39$. Without the three L contributions it would be $+0.45$ (between $-0.7$ and $+1.4$ for $p$ from 2.2 to 3), so in this model the L shells produce the large deficit. The remaining outer electrons are treated as free (a lumped N shell with $g_s\approx30$ and an edge at 0.2–0.4 keV would add $+0.2$ to $+0.6$), and relativistic corrections are omitted. The strengths and the power $p$ are rough inputs; varying $p$ from 2.2 to 3 moves the sum from about $-7$ to about $-6$. The model therefore explains the sign and approximate size of $f'$, but does not determine its value to within an electron.

The same model at 17.5 keV, above the L edges but below the K edge, gives $f'=-0.63$. Contributions of both signs partly cancel here, and even the sign of the sum depends on $p$: it is $-1.9$ for $p=2.2$ and $+0.7$ for $p=3$. Its size stays well below that at 8.040 keV, so replacing $f_1$ by 72 would matter far less. This is why a scattering factor must be taken at the photon energy actually used.

**7. What "critical angle" means on a real curve**

Equation (5) needs $\theta_c=\sqrt{2\delta}$. A point picked from the curve, such as the half-height point, is not automatically that angle. Here half-height means $R=1/2$, with $R$ the reflected intensity divided by the incident intensity.

Consider first a thick, smooth film without absorption. For small angles above $\theta_c$, the ratio of the normal wavevector inside to that outside is $s=\sqrt{1-\theta_c^2/\theta^2}$, and the reflectivity is $R=[(1-s)/(1+s)]^2$. Setting $R=1/2$ gives

$$\frac{1-s}{1+s}=\frac1{\sqrt2}\quad\Rightarrow\quad s=\frac{\sqrt2-1}{\sqrt2+1}=(\sqrt2-1)^2=0.1716 .$$

Then $\theta^2/\theta_c^2=1/(1-s^2)=1.0303$. Using the half-height angle in (5) would overestimate the density by 3.03%.

Hafnium also absorbs. Write $n=1-\delta+i\beta$, with fields varying as $e^{-i\omega t}$, so that $\beta>0$ means attenuation. With a rough absorptive part $f''=5$ for hafnium, and oxygen absorption neglected, $\beta/\delta=5/82=0.061$. Now $s^2=(\theta^2-2\delta+2i\beta)/\theta^2$, which at $\theta=\theta_c$ reduces to $i\beta/\delta$. Thus $s=a(1+i)$ with $a=\sqrt{\beta/(2\delta)}=0.175$, and

$$R(\theta_c)=\left|\frac{1-s}{1+s}\right|^2=\frac{1-2a+2a^2}{1+2a+2a^2}\simeq0.50 .$$

Absorption has pulled the half-height point back almost onto $\theta_c$, and the density error falls to $+0.16\%$. This is a coincidence of this value of $\beta/\delta$, not a rule. Setting $R(\theta_c)=1/2$ requires $1-6a+2a^2=0$, whose small root is $a=(3-\sqrt7)/2$. That corresponds to $\beta/\delta=2a^2\simeq0.063$, close to the value here. It also requires a curve normalized to the incident beam. With absorption the plateau below $\theta_c$ lies under 1 and slopes downward, so half the plateau height is a different point: for this thick film, taking the plateau value at $0.20^\circ$ or $0.30^\circ$ gives a density error of about $+1.4\%$ or $+2.5\%$.

For a 30 nm film on silicon with 0.5 nm roughness at its upper surface, the calculated error is $+1.27\%$. Finite thickness, the substrate and roughness all enter this last number, and it should not be carried over to other films. Interference makes it depend strongly on thickness: for smooth films with the same optical constants, the error is about $+4.7\%$ at 20 nm and $+6.4\%$ at 15 nm, passes steeply through zero near 10 nm ($+3.4\%$ at 11 nm, $-3.9\%$ at 9 nm), and becomes large and negative for thinner films ($-11\%$ at 8 nm, $-45\%$ at 5 nm), where the half-height point no longer marks the film's critical angle.

**8. How far to trust 9.26 g/cm$^3$**

For comparison, the unit cell of monoclinic HfO$_2$ gives a crystal density of about 10.1 g/cm$^3$. Your result lies about 8% below that, which is plausible for a deposited film, but its first decimal already depends on the assumed $f'$. Changing one input at a time gives:

- **Dispersion correction:** $f'=-5$ gives 9.15 g/cm$^3$ and $f'=-7$ gives 9.37 g/cm$^3$. Both exceed your 8.63 g/cm$^3$, so the direction of the error survives this uncertainty.
- **Alignment:** an angle too large by $0.005^\circ$ raises the inferred density by 2.58%, since $\rho\propto\theta_c^2$.
- **Oxygen dispersion:** $f'=0.05$ per oxygen atom lowers the density by 0.12%.
- **Composition:** interpreting the same angle as HfO$_{1.9}$ raises it by 0.22%. Removing oxygen reduces both $M$ and $F$, which explains the weak effect.

Real films may also break the assumption of uniform density, through an interfacial layer or a gradient. Then one critical angle cannot specify the whole density profile, and the size of the error depends on that profile. Beam size matters as well: a beam 0.1 mm high covers $0.1\ \mathrm{mm}/\sin\theta_c=14.7$ mm of surface at your critical angle. On a shorter sample, part of the beam misses the film, and the changing intercepted fraction distorts a half-height reading.

For your curve, I would fit $\delta$, $\beta$, thickness and roughness together, including the footprint, and then convert the fitted $\delta$ with $\theta_c^2=2\delta$ and (5). Take $f_1(\mathrm{Hf})$ from a table at 8.04 keV in place of my rounded 66. The numerical output below lists the main values used here.

## Table of computed values

```
wavelength: 0.1542 nm
photon energy: 8.040 keV
critical angle: 0.390 degrees = 6.8068 mrad
delta: 2.3166e-05 (dimensionless)
molar mass of HfO2: 210.49 g/mol
rough f' of Hf: -6.0 electrons
f1 of Hf, corrected: 66.0 electrons; atomic number: 72
F corrected: 82.0 electrons; F with Z: 88.0 electrons
effective electron density: 2172.4 per nm^3
HfO2 units, corrected: 26.49 per nm^3
density, corrected: 9.260 g/cm^3 = 9260 kg/m^3
density with Z: 8.628 g/cm^3 = 8628 kg/m^3
underestimate: 0.631 g/cm^3, 6.82 percent
density if f' = -5: 9.148 g/cm^3
density if f' = -7: 9.374 g/cm^3
oscillator response at E/edge = 0.8375, time domain: -2.343
oscillator response, undamped formula: -2.350
shell K: edge 65.4 keV, strength 1.0, f' part -1.01 electrons
shell L1: edge 11.3 keV, strength 1.0, f' part -1.33 electrons
shell L2: edge 10.7 keV, strength 1.2, f' part -1.67 electrons
shell L3: edge 9.6 keV, strength 2.4, f' part -3.84 electrons
shell M: edge 2.0 keV, strength 14.0, f' part +1.46 electrons
spectrum power in shell model: 2.5
shell-model f' at Cu K-alpha: -6.39 electrons
shell-model f' without L shells: +0.45 electrons
shell-model f' at 17.5 keV: -0.63 electrons
round trip, true density: 9.0000 g/cm^3
round trip, corrected inversion: 9.0001 g/cm^3
round trip, inversion with Z: 8.3865 g/cm^3
density shift for +0.005 degree error: +2.58 percent
density shift for oxygen f' = 0.05: -0.12 percent
density shift for HfO1.9: +0.22 percent
footprint of a 0.1 mm beam at theta_c: 14.7 mm
rough f'' of Hf: 5.0 electrons; beta/delta: 0.0610
half-height density error, lossless half-space: +3.03 percent
half-height density error, absorbing half-space: +0.16 percent
film thickness: 30 nm; roughness: 0.5 nm
half-height density error, film on Si: +1.27 percent
shift of film error on doubling the grid: 4.5e-06 percentage points
```
